Field-dependent migration barrier in a tilted cosine potential

STATEMENT

An ion of charge ze > 0, with e the elementary charge, moves along x in the periodic potential −(W/2) cos(2πx/a). Here W is the barrier without field and a is the distance between neighbouring sites. A uniform field E ≥ 0 along +x adds the energy −zeEx; E denotes the field that acts on the ion. With the reduced field

g = zeaE/(πW), 0 ≤ g < 1,

the barriers for a hop along the field (B₊) and against it (B₋) are

B₊ = W[√(1 − g²) − πg/2 + g arcsin g]
B₋ = W[√(1 − g²) + πg/2 + g arcsin g].

Three consequences follow.

(a) The difference is B₋ − B₊ = πgW = zeaE.

(b) The Mott–Gurney barriers W ∓ zeaE/2 are both too low by the same amount
C = W[√(1 − g²) + g arcsin g − 1] = Wg²/2 + Wg⁴/24 + …

(c) B₊ falls to zero at the critical field Ec = πW/(zea), where g = 1.

The response of B₊ to a small change of one parameter, the others being held, is

∂B₊/∂W = √(1 − g²)
E ∂B₊/∂E = z ∂B₊/∂z = a ∂B₊/∂a = −(zeaE/π) arccos g,

where z is treated as a continuous variable for the derivative.

PROOF

Barriers. Put θ = 2πx/a. Then zeEx = Wgθ/2, and the total energy is

U = −(W/2)(cos θ + gθ), dU/dθ = (W/2)(sin θ − g).

The slope vanishes at θ₀ = arcsin g. There the second derivative is (W/2)√(1 − g²) > 0, so θ₀ is a minimum. The neighbouring maxima lie at π − θ₀ on the right and at −π − θ₀ on the left. At both of them cos θ = −√(1 − g²). Subtracting the energy of the minimum gives

B₊ = W√(1 − g²) − (Wg/2)(π − 2θ₀)
B₋ = W√(1 − g²) + (Wg/2)(π + 2θ₀),

which are the stated formulas. Their difference is πgW, which proves (a).

Mott–Gurney correction. The Mott–Gurney form keeps the minimum and the maximum at their zero-field positions, a distance a/2 apart, so the field changes the barrier by ∓zeaE/2 = ∓πgW/2. What remains is C. Its derivative is dC/dg = W arcsin g = W(g + g³/6 + …), and C = 0 at g = 0. Integration gives the series in (b). Since arcsin g > 0 for g > 0, C is positive at every field between zero and Ec.

Critical field. With π/2 − arcsin g = arccos g, the forward barrier becomes

B₊ = W[√(1 − g²) − g arccos g], dB₊/dg = −W arccos g.

The derivative is negative for g < 1, so B₊ decreases steadily; at g = 1 it is zero. For g > 1 the slope dU/dθ is negative everywhere, and no minimum is left. This proves (c).

Responses. At fixed W, g is proportional to each of E, z and a, so E ∂B₊/∂E = g dB₊/dg = −Wg arccos g = −(zeaE/π) arccos g, and likewise for z and a. At fixed zaE, ∂g/∂W = −g/W. Hence ∂B₊/∂W = B₊/W + g arccos g = √(1 − g²).

The field slope has a simple meaning: the minimum and the maximum are (a/π) arccos g apart, and the barrier falls by ze times this distance per unit of field. As the field grows the two points approach each other, and further field has less effect.

MODEL SYSTEM

The model represents an oxygen vacancy in SrTiO₃, with assumed barrier W = 0.6 eV, assumed charge number z = 2 and assumed site distance a = 0.28 nm. The last value follows the geometry of the cubic perovskite, in which neighbouring oxygen sites are L/√2 apart. The compiled lattice constant L = 3.905 Å (Yubo Zhang 2017) gives 0.276 nm.

The starting condition is E = 1 V/nm, which is 10 MV/cm, at T = 300 K. Then

g = 0.297
B₊ = 0.347 eV
B₋ = 0.907 eV
C = 26.7 meV
Ec = 3.37 V/nm.

The hop rate along the field is taken as ν exp(−B₊/kT), and the rate against it as ν exp(−B₋/kT), with k the Boltzmann constant. The prefactor ν is the same in both directions and is held fixed under every change below. Since (B₊ + B₋)/2 = W + C, the net rate is

2ν exp[−(W + C)/kT] sinh(zeaE/2kT).

It equals the Mott–Gurney rate multiplied by exp(−C/kT), here 0.356.

QUESTION

One condition of the model is changed and all others stay as they were. In which direction, and by how much, does the barrier for a hop along +x respond?

A tool for the size. The slope of B₊ against E, z or a becomes less steep as that parameter grows, because arccos g decreases. The slope against W rises with W, because g decreases. In each case the slope varies monotonically. By the mean value theorem, the change of B₊ therefore lies between the step multiplied by the initial slope and the step multiplied by the final slope.

Change 1: the field is raised to 2 V/nm

Reasoning. A stronger field lowers the maximum on the right relative to the minimum, so B₊ falls. The initial slope would give a drop of 0.226 eV and the final slope one of 0.167 eV; the true drop lies between them.

Calculation. The reduced field becomes g = 0.594 and the barrier B₊ = 0.149 eV, a drop of 0.197 eV. The hop rate along the field is multiplied by 2060. The Mott–Gurney barrier at this field is 0.0400 eV, which is lower than B₊.

Change 2: the charge number is lowered to z = 1

Reasoning. The field acts on half the charge, so B₊ rises. Charge and field enter as a product, and the effect is that of halving the field. The two end slopes limit the rise to between 0.113 and 0.127 eV. The critical field doubles, because it is inversely proportional to z.

Calculation. Now g = 0.149 and B₊ = 0.467 eV, a rise of 0.120 eV. The hop rate along the field is multiplied by 0.00966. The new critical field is 6.73 V/nm.

Change 3: the zero-field barrier is raised to W = 0.8 eV

Reasoning. B₊ rises, but by less than W does, because the slope √(1 − g²) is below one when a field is present. The end slopes limit the rise to between 0.191 and 0.195 eV.

Calculation. Now g = 0.223 and B₊ = 0.540 eV, a rise of 0.193 eV for an increase of 0.200 eV in W. The hop rate along the field is multiplied by 5.67 × 10⁻⁴.

Change 4: the site distance is lengthened to a = 0.285 nm

Reasoning. With W held fixed, a longer period lets the field do more work on the way to the maximum, so B₊ falls. The step is small, and the two end slopes nearly coincide: they give drops of 4.04 and 4.02 meV.

Calculation. The full formula gives a drop of 4.03 meV. The hop rate along the field is multiplied by 1.17.

Change 5: the field is reversed

Reasoning. A hop along +x now runs against the field. By mirror symmetry of the cosine, its barrier changes from B₊ to B₋. Consequence (a) gives the rise without further work: it is zeaE, and the correction C cancels.

Calculation. The barrier along +x rises from 0.347 to 0.907 eV, by 0.560 eV. The hop rate along +x is multiplied by 3.91 × 10⁻¹⁰.

Change 6: the temperature is raised to 400 K

Reasoning. Temperature does not occur in B₊, so with W, z, a and E held the barrier does not respond. The hop rate does: it grows by the factor exp[(B₊/k)(1/T − 1/T′)], where T′ is the new temperature. Because the field has lowered the barrier, this factor is smaller than the one without field, in which W replaces B₊.

Calculation. The hop rate along the field grows by a factor of 28.6. Without field the factor would be 331.

Change 7: the field is raised to 3.5 V/nm

Reasoning. This field exceeds Ec, so the force zeE is larger than the steepest restoring force πW/a of the cosine. The minimum disappears, and with it the whole barrier.

Calculation. The ratio E/Ec is 1.04, which is above one. The loss is the full initial barrier of 0.347 eV, and the activated rate formula no longer applies, since there is no site to escape from.

COMPARISON WITH THE MOTT–GURNEY RESPONSE

The Mott–Gurney barrier W − zeaE/2 has the slopes of the cosine result at g = 0: π/2 stands in place of arccos g, and 1 in place of √(1 − g²). For 0 < g < 1 both replacements are too large. The Mott–Gurney form therefore overstates the response in changes 1 to 4. It predicts shifts of −0.280, +0.140 and +0.200 eV for changes 1 to 3, and −5.00 meV for change 4. For the reversal in change 5 it gives the same rise as the cosine result, because C is the same for both directions.